# Feed-gas dissociation in well-mixed and plug-flow reactors of equal residence time: test program

```python
"""
First-order dissociation of a feed gas in two steady reactors.
Result under test, for equal mean residence time tau and constant density:
    well mixed: X = D/(1+D)      plug flow: X = 1 - exp(-D)
    plug flow converts more for every finite D > 0.
X  = converted fraction of the feed,  D = nu*tau,
nu = k_d*n_e = dissociation frequency of one feed molecule.
Lengths are in cm, times in s, densities in cm^-3 unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

TIGHT = dict(method="LSODA", rtol=1e-10, atol=1e-13)


def x_mixed(D):
    return D / (1 + D)


def x_plug(D):
    return -np.expm1(-D)


def mixed_by_marching(D):
    """Fill a stirred vessel and wait for the steady state (time in tau)."""
    run = solve_ivp(lambda t, c: 1 - c - D * c, (0, 40), [1.0], **TIGHT)
    return 1 - run.y[0, -1]


def plug_by_marching(D, shape=lambda x: 1.0):
    """Follow the gas down the tube; shape(x) has mean 1 over 0 < x < 1."""
    run = solve_ivp(lambda x, c: -D * shape(x) * c, (0, 1), [1.0], **TIGHT)
    return 1 - run.y[0, -1]


def dispersed_cells(D, Pe, shape=None, cells=2000):
    """Tube with axial diffusion, balance of finite cells."""
    h = 1 / cells
    x = (np.arange(cells) + 0.5) * h
    weight = np.ones(cells) if shape is None else shape(x)
    left = 0.5 + 1 / (Pe * h)
    right = 0.5 - 1 / (Pe * h)
    diagonal = left - right + D * weight * h
    diagonal[0] = left + D * weight[0] * h
    diagonal[-1] = 1 - right + D * weight[-1] * h
    bands = np.zeros((3, cells))
    bands[0, 1:] = right
    bands[1] = diagonal
    bands[2, :-1] = -left
    source = np.zeros(cells)
    source[0] = 1.0
    return 1 - solve_banded((1, 1), bands, source)[-1]


def dispersed_exponentials(D, Pe):
    """Same tube: two exponentials fitted to the two end conditions."""
    root = np.sqrt(1 + 4 * D / Pe)
    grow, decay = Pe * (1 + root) / 2, Pe * (1 - root) / 2
    matrix = [[1 - decay / Pe, np.exp(-grow) * (1 - grow / Pe)],
              [decay * np.exp(decay), grow]]
    A, B = np.linalg.solve(matrix, [1.0, 0.0])
    return 1 - (A * np.exp(decay) + B)


# ---- conversions from the balances, and the inequality ----
for D_test in np.geomspace(0.01, 30, 25):
    mixed_num = mixed_by_marching(D_test)
    plug_num = plug_by_marching(D_test)
    assert abs(mixed_num - x_mixed(D_test)) < 1e-7
    assert abs(plug_num - x_plug(D_test)) < 1e-7
    assert plug_num > mixed_num
    gap_formula = ((np.exp(D_test) - 1 - D_test)
                   / ((1 + D_test) * np.exp(D_test)))
    assert abs(plug_num - mixed_num - gap_formula) < 2e-7

s, d = sp.symbols("s d", positive=True)
integral = sp.integrate(sp.exp(s) - 1, (s, 0, d))
assert sp.simplify(integral - (sp.exp(d) - 1 - d)) == 0
gap_symbolic = 1 / (1 + d) - sp.exp(-d)
assert sp.series(gap_symbolic, d, 0, 3).removeO() == d**2 / 2

best = minimize_scalar(lambda D: x_mixed(D) - x_plug(D),
                       bounds=(0.5, 8), method="bounded",
                       options={"xatol": 1e-9})
D_best = brentq(lambda D: np.exp(D) - (1 + D)**2, 1, 5)
assert abs(best.x - D_best) < 1e-5
gap_best = x_plug(D_best) - x_mixed(D_best)

# ---- worked example: illustrative inputs ----
pressure_torr = 1.0
gas_kelvin = 400.0
feed_fraction = 0.10
k_diss = 1e-9
n_electron = 2e10
tau = 0.1
radius, length = 2.0, 30.0
diffusion = 200.0          # cm^2/s at 1 Torr and 400 K
viscosity = 3e-4           # g/(cm s)
k_metastable = 1e-11       # cm^3/s, argon excitation, electrons below 2 eV

pressure_pa = pressure_torr * const.torr
n_gas = pressure_pa / (const.k * gas_kelvin) * 1e-6
n_feed = feed_fraction * n_gas
n_standard = const.atm / (const.k * const.zero_Celsius) * 1e-6
volume = np.pi * radius**2 * length
flow = volume / tau
speed = length / tau
sccm = n_gas * flow / n_standard * 60
nu = k_diss * n_electron
D = nu * tau
XM, XP = x_mixed(D), x_plug(D)

# ---- ages of the gas leaving the mixed vessel ----
ages = np.linspace(0, 40 * tau, 20001)
wash = solve_ivp(lambda t, m: -flow / volume * m, (0, ages[-1]), [1.0],
                 t_eval=ages, **TIGHT).y[0]
age_density = wash * flow / volume
mean_age = simpson(ages * age_density, x=ages)
survival = simpson(np.exp(-nu * ages) * age_density, x=ages)
assert abs(mean_age / tau - 1) < 1e-6
assert abs(survival - (1 - XM)) < 1e-6

# ---- conversion equals D times the mean density fraction ----
x_grid = np.linspace(0, 1, 2001)
profile = solve_ivp(lambda x, c: -D * c, (0, 1), [1.0],
                    t_eval=x_grid, **TIGHT).y[0]
mean_plug = simpson(profile, x=x_grid)
mean_mixed = 1 - mixed_by_marching(D)
assert abs(D * mean_plug - XP) < 1e-7
assert abs(D * mean_mixed - XM) < 1e-7
assert np.all(np.diff(profile) < 0) and mean_plug > mean_mixed

# ---- uneven electron density with the same average ----
def sine(x):
    return np.pi / 2 * np.sin(np.pi * x)


assert abs(plug_by_marching(D, sine) - XP) < 1e-7
assert abs(dispersed_cells(D, 1e-3, sine) - XM) < 1e-3
assert abs(dispersed_cells(D, 1e3, sine) - XP) < 2e-3

# ---- times for equal conversion ----
time_plug = np.log1p(D) / nu
time_mixed = np.expm1(D) / nu
assert abs(plug_by_marching(nu * time_plug) - XM) < 1e-7
assert abs(mixed_by_marching(nu * time_mixed) - XP) < 1e-7
margin = tau / time_plug
assert plug_by_marching(D / (1.01 * margin)) < XM
assert plug_by_marching(D / (0.99 * margin)) > XM

# ---- axial diffusion, at the working and at a low pressure ----
def peclet(gas_diffusion):
    spread = gas_diffusion + (speed * radius)**2 / (48 * gas_diffusion)
    return spread, speed * length / spread


low_torr = 0.02
diffusion_low = diffusion * pressure_torr / low_torr
spread, Pe = peclet(diffusion)
spread_low, Pe_low = peclet(diffusion_low)
X_disp = dispersed_exponentials(D, Pe)
X_disp_low = dispersed_exponentials(D, Pe_low)
assert abs(X_disp - dispersed_cells(D, Pe)) < 1e-5
assert abs(X_disp_low - dispersed_cells(D, Pe_low)) < 1e-5
assert XM < X_disp_low < X_disp < XP
assert abs(dispersed_exponentials(D, 1e-3) - XM) < 1e-3
assert abs(dispersed_exponentials(D, 1e4) - XP) < 1e-3
radial_rate = 3.8317**2 * diffusion / radius**2

# ---- expansion: one extra particle per dissociation ----
growth = feed_fraction
XP_grow = solve_ivp(lambda x, X: D * (1 - X) / (1 + growth * X),
                    (0, 1), [0.0], **TIGHT).y[0, -1]
XM_grow = brentq(lambda X: X * (1 + growth * X) - D * (1 - X), 0, 1)
implicit = -(1 + growth) * np.log(1 - XP_grow) - growth * XP_grow
assert abs(implicit - D) < 1e-6 and XP_grow > XM_grow

# ---- hotter gas, metastables, excited oxygen, pressure drop ----
hotter = 50.0
D_hot = D * gas_kelvin / (gas_kelvin + hotter)
n_argon = n_gas - n_feed
g = k_metastable * n_electron * n_argon * tau / n_feed
XM_meta = 1 - (1 - g) / (1 + D)
XP_meta = 1 - ((1 + g / D) * np.exp(-D) - g / D)
meta_run = solve_ivp(lambda x, c: -D * c - g, (0, 1), [1.0], **TIGHT)
assert abs(1 - meta_run.y[0, -1] - XP_meta) < 1e-7
meta_vessel = solve_ivp(lambda t, c: 1 - c - D * c - g, (0, 40), [1.0],
                        **TIGHT)
assert abs(1 - meta_vessel.y[0, -1] - XM_meta) < 1e-7
assert XM_meta < XP_meta < 1
drop = 8 * viscosity * speed * length / radius**2 / (10 * pressure_pa)

print(f"pressure {pressure_torr:.2f} Torr, gas {gas_kelvin:.0f} K")
print(f"N2O fraction of feed: {feed_fraction:.2f}")
print(f"tube radius {radius:.1f} cm, length {length:.1f} cm")
print(f"k_d = {k_diss:.1e} cm3/s, n_e = {n_electron:.1e} cm-3")
print(f"residence time tau = {tau:.3f} s")
print(f"total gas density = {n_gas:.3e} cm-3")
print(f"N2O inlet density = {n_feed:.3e} cm-3")
print(f"volume = {volume:.1f} cm3")
print(f"volumetric flow = {flow:.0f} cm3/s")
print(f"total feed flow = {sccm:.1f} sccm (0 C, 1 atm)")
print(f"gas speed = {speed:.0f} cm/s")
print(f"nu = {nu:.2f} 1/s, D = {D:.3f}")
print(f"mixed: conversion = {XM:.4f}")
print(f"plug:  conversion = {XP:.4f}")
print(f"difference = {XP - XM:.4f}")
print(f"mixed: outlet N2O = {n_feed * (1 - XM):.3e} cm-3")
print(f"plug:  outlet N2O = {n_feed * (1 - XP):.3e} cm-3")
print(f"mixed: N2O destroyed = {n_feed * flow * XM:.3e} 1/s")
print(f"plug:  N2O destroyed = {n_feed * flow * XP:.3e} 1/s")
print(f"mixed: mean density / inlet = {mean_mixed:.4f}")
print(f"plug:  mean density / inlet = {mean_plug:.4f}")
print(f"mixed: mean exit age = {mean_age:.4f} s")
print(f"plug time to match mixed = {time_plug * 1e3:.1f} ms")
print(f"mixed time to match plug = {time_mixed * 1e3:.1f} ms")
print(f"break-even factor D/ln(1+D) = {margin:.3f}")
print(f"largest difference = {gap_best:.4f} at D = {D_best:.4f}")
print(f"diffusion coefficient, 1 Torr = {diffusion:.0f} cm2/s")
print(f"with Taylor dispersion = {spread:.1f} cm2/s")
print(f"Pe at 1 Torr = {Pe:.1f}, conversion = {X_disp:.4f}")
print(f"low pressure = {low_torr:.2f} Torr")
print(f"diffusion there = {diffusion_low:.0f} cm2/s")
print(f"Pe there = {Pe_low:.2f}, conversion = {X_disp_low:.4f}")
print(f"radial mixing rate, 1 Torr = {radial_rate:.0f} 1/s")
print(f"expansion: mixed {XM_grow:.4f}, plug {XP_grow:.4f}")
print(f"gas {hotter:.0f} K hotter: D = {D_hot:.3f}")
print(f"  mixed {x_mixed(D_hot):.4f}, plug {x_plug(D_hot):.4f}")
print(f"argon excitation coefficient = {k_metastable:.1e} cm3/s")
print(f"metastable loss / inlet density in tau = {g:.3f}")
print(f"  mixed {XM_meta:.4f}, plug {XP_meta:.4f}")
print(f"excited O, nu doubled: D = {2 * D:.3f}")
print(f"  mixed {x_mixed(2 * D):.4f}, plug {x_plug(2 * D):.4f}")
print(f"viscosity = {viscosity:.1e} g/(cm s)")
print(f"pressure drop / pressure = {100 * drop:.2f} percent")
print("every check passed")
```

Running it gives:

```
pressure 1.00 Torr, gas 400 K
N2O fraction of feed: 0.10
tube radius 2.0 cm, length 30.0 cm
k_d = 1.0e-09 cm3/s, n_e = 2.0e+10 cm-3
residence time tau = 0.100 s
total gas density = 2.414e+16 cm-3
N2O inlet density = 2.414e+15 cm-3
volume = 377.0 cm3
volumetric flow = 3770 cm3/s
total feed flow = 203.2 sccm (0 C, 1 atm)
gas speed = 300 cm/s
nu = 20.00 1/s, D = 2.000
mixed: conversion = 0.6667
plug:  conversion = 0.8647
difference = 0.1980
mixed: outlet N2O = 8.047e+14 cm-3
plug:  outlet N2O = 3.267e+14 cm-3
mixed: N2O destroyed = 6.067e+18 1/s
plug:  N2O destroyed = 7.869e+18 1/s
mixed: mean density / inlet = 0.3333
plug:  mean density / inlet = 0.4323
mixed: mean exit age = 0.1000 s
plug time to match mixed = 54.9 ms
mixed time to match plug = 319.5 ms
break-even factor D/ln(1+D) = 1.820
largest difference = 0.2036 at D = 2.5129
diffusion coefficient, 1 Torr = 200 cm2/s
with Taylor dispersion = 237.5 cm2/s
Pe at 1 Torr = 37.9, conversion = 0.8514
low pressure = 0.02 Torr
diffusion there = 10000 cm2/s
Pe there = 0.90, conversion = 0.7166
radial mixing rate, 1 Torr = 734 1/s
expansion: mixed 0.6525, plug 0.8497
gas 50 K hotter: D = 1.778
  mixed 0.6400, plug 0.8310
argon excitation coefficient = 1.0e-11 cm3/s
metastable loss / inlet density in tau = 0.180
  mixed 0.7267, plug 0.9425
excited O, nu doubled: D = 4.000
  mixed 0.8000, plug 0.9817
viscosity = 3.0e-04 g/(cm s)
pressure drop / pressure = 0.41 percent
every check passed
```
